# Stable coexistence of two repelling quartic order parameters

**Q:** A hafnia-like film can carry a uniform polarization \(P\) and a staggered polarization \(Q\), whose sign alternates between two sublattices. If the two repel each other, how can both be present in a stable phase? I would expect one to expel the other.

**A:** It depends on how strong the repulsion is compared with the self-terms. Take uniform order, no applied field, and the mean-field energy density

\[
F=-\tfrac12\alpha_1P^2-\tfrac12\alpha_2Q^2+\tfrac14b_1P^4+\tfrac14b_2Q^4+\tfrac12gP^2Q^2 ,
\]

with \(b_1,b_2,g>0\). A positive \(\alpha\) drives its order to appear. A mixed phase is a stationary point with \(P\neq0\) and \(Q\neq0\), and I call it stable if it is a strict local minimum: every small change of \((P,Q)\) raises \(F\).

**Q:** Then start with the stationary point.

**A:** The two derivatives are

\[
\partial_PF=P(-\alpha_1+b_1P^2+gQ^2),\qquad
\partial_QF=Q(-\alpha_2+b_2Q^2+gP^2).
\]

Since neither \(P\) nor \(Q\) vanishes, both brackets must. With \(x=P^2\), \(y=Q^2\), and the mixed point at \((x_0,y_0)\),

\[
b_1x_0+gy_0=\alpha_1,\qquad gx_0+b_2y_0=\alpha_2. \tag{1}
\]

All terms on the left are positive, so a mixed point needs \(\alpha_1>0\) and \(\alpha_2>0\).

**Q:** A stationary point may be a saddle. What decides?

**A:** In the new variables \(F\) is only quadratic:

\[
F=-\tfrac12(\alpha_1x+\alpha_2y)+\tfrac14(b_1x^2+2gxy+b_2y^2).
\]

Put \(x=x_0+\xi\), \(y=y_0+\eta\). The terms linear in \(\xi\) and \(\eta\) are

\[
\tfrac12(-\alpha_1+b_1x_0+gy_0)\,\xi+\tfrac12(-\alpha_2+gx_0+b_2y_0)\,\eta ,
\]

and they vanish by (1). What remains is

\[
F-F_{\rm m}=\tfrac14(b_1\xi^2+2g\xi\eta+b_2\eta^2).
\]

Now complete the square. Since \((b_1\xi+g\eta)^2=b_1^2\xi^2+2b_1g\xi\eta+g^2\eta^2\),

\[
F-F_{\rm m}=\frac{(b_1\xi+g\eta)^2+D\,\eta^2}{4b_1},\qquad D=b_1b_2-g^2. \tag{2}
\]

Choose the displacement \(\xi=-g\eta/b_1\), which trades one order for the other. The square vanishes and \(F-F_{\rm m}=D\eta^2/(4b_1)\). Because \(x_0\) and \(y_0\) are both positive, a small step of this kind is allowed in either direction. If \(D<0\) it lowers the energy, and if \(D=0\) it leaves the energy unchanged. In neither case is the minimum strict. A stable mixed phase therefore requires

\[
b_1b_2>g^2 .
\]

**Q:** You changed variables. Do the ordinary curvatures in \(P\) and \(Q\) agree?

**A:** They do. Differentiate again and use (1) to remove \(\alpha_1\):

\[
F_{PP}=-\alpha_1+3b_1P^2+gQ^2=2b_1P^2 .
\]

In the same way \(F_{QQ}=2b_2Q^2\), while \(F_{PQ}=2gPQ\). The determinant is

\[
F_{PP}F_{QQ}-F_{PQ}^2=4P^2Q^2(b_1b_2-g^2). \tag{3}
\]

For \(D<0\) the two principal curvatures have opposite signs, so the point is a saddle.

**Q:** Is \(D>0\) then enough for a mixed phase?

**A:** No, the phase must also exist. To solve (1), multiply the first equation by \(b_2\), the second by \(g\), and subtract. This gives \(x_0\), and the mirror operation gives \(y_0\):

\[
P^2=\frac{\alpha_1b_2-g\alpha_2}{D},\qquad Q^2=\frac{\alpha_2b_1-g\alpha_1}{D}. \tag{4}
\]

For \(D>0\) both numerators must be positive. When they are, (2) is a sum of non-negative terms for every \(x,y\ge0\), not just for small steps. The mixed phase is then the global minimum, unique apart from the signs of \(P\) and \(Q\).

**Q:** Where does \(g^2\) come from physically? The repulsion enters the energy with a single \(g\).

**A:** Let \(Q\) adjust to a given \(P\). As long as \(gP^2<\alpha_2\), the best value is \(Q^2=(\alpha_2-gP^2)/b_2\), and the \(Q\)-dependent part of the energy becomes \(-(\alpha_2-gP^2)^2/(4b_2)\). Expanding this square gives

\[
F_{\rm rel}(P)=-\frac{\alpha_2^2}{4b_2}-\tfrac12aP^2+\tfrac14bP^4,
\qquad a=\alpha_1-\frac{g\alpha_2}{b_2},\quad b=b_1-\frac{g^2}{b_2}=\frac{D}{b_2}. \tag{5}
\]

One factor \(g\) measures how much \(Q^2\) retreats when \(P^2\) grows. The other measures how much that retreat relieves \(P\). If the relief exceeds the self-term \(b_1\), growth of \(P\) beyond its value at the mixed point feeds itself until \(Q\) is gone.

**Q:** What does the saddle do when \(D<0\)?

**A:** It is the pass between the two pure phases. By (4), it exists when both numerators are negative. The pure polar phase has \(P^2=\alpha_1/b_1\), and its curvature towards \(Q\) is \(gP^2-\alpha_2=(g\alpha_1-b_1\alpha_2)/b_1\), which is then positive. The same holds with the labels exchanged, so both pure phases are local minima.

The value of (5) at its stationary point \(P^2=a/b\), measured from the pure antipolar energy \(F_Q=-\alpha_2^2/(4b_2)\), is

\[
F_{\rm m}-F_Q=-\frac{a^2}{4b}=-\frac{(\alpha_1b_2-g\alpha_2)^2}{4b_2D}. \tag{6}
\]

For \(D>0\) this is an energy gain, and for \(D<0\) a cost.

**Q:** Could a cleverer path avoid that cost?

**A:** Not if the order stays uniform. Call the saddle's polarization \(P_{\rm m}\). Since \(Q^2>0\) there, \(P_{\rm m}^2<\alpha_2/g\), and this is below \(\alpha_1/b_1\). Every continuous path from \(P=0\) to the polar phase must therefore cross \(P=P_{\rm m}\), where the lowest energy over all \(Q\) is \(F_{\rm m}\). A path with this maximum exists: follow the relaxed \(Q\) until it vanishes, then descend along the \(P\) axis. So (6) is the barrier for uniform change from the antipolar to the polar phase; for the reverse change, measure \(F_{\rm m}\) from the polar energy instead. A domain wall moving through the film is a different process.

**Q:** And exactly at \(b_1b_2=g^2\)?

**A:** The left sides of (1) are then proportional, so a mixed point exists only if \(\alpha_2=g\alpha_1/b_1\). In that case (2) is zero all along the line \(b_1x+gy=\alpha_1\), which joins the two pure phases. The mixed states are neutral. For any other ratio of \(\alpha_1\) to \(\alpha_2\) there are none.

**Q:** How would I see the difference if I tuned one coefficient?

**A:** Hold \(\alpha_1>0\) fixed and raise \(\alpha_2\). For \(D>0\) the mixed phase occupies

\[
\frac{g\alpha_1}{b_1}<\alpha_2<\frac{b_2\alpha_1}{g},
\]

and by (4) \(Q\) grows from zero at the lower edge while \(P\) falls to zero at the upper one. Both transitions are continuous. For \(D<0\) the only minima are pure, and the ground state jumps where \(\alpha_1^2/b_1=\alpha_2^2/b_2\).

**Q:** Is there a reason to expect one case or the other with polar and antipolar order?

**A:** A two-sublattice model gives one. Let the sublattice polarizations be \(P_a=P+Q\) and \(P_b=P-Q\), with quartic energy \(\tfrac18\beta(P_a^4+P_b^4)+\tfrac14\gamma P_a^2P_b^2\). Use

\[
P_a^4+P_b^4=2P^4+12P^2Q^2+2Q^4,\qquad P_a^2P_b^2=(P^2-Q^2)^2 .
\]

The coefficient of \(P^4\) is \((\beta+\gamma)/4\), and that of \(P^2Q^2\) is \((3\beta-\gamma)/2\). Hence

\[
b_1=b_2=\beta+\gamma,\qquad g=3\beta-\gamma .
\]

With independent quartic terms, \(\gamma=0\), we get \(g=3b_1\), and no mixed phase is stable. For repulsive \(g\), stability requires \(\beta+\gamma>3\beta-\gamma\), that is \(\gamma>\beta\): the sublattices must penalize each other's polarization strongly enough.

**Q:** Put numbers in.

**A:** I take round model parameters that place a 10 nm film in the rough regime of Hf₀.₅Zr₀.₅O₂. With polarization in µC/cm² and field in MV/cm, energy density comes out in J/cm³, because \(10^8\ \mathrm{V/m}\times10^{-2}\ \mathrm{C/m^2}=10^6\ \mathrm{J/m^3}\). In these units \(\alpha_1=0.20\), \(\alpha_2=0.18\) and \(b_1=b_2=5\times10^{-4}\). The pure polar phase has \(P=\sqrt{0.20/(5\times10^{-4})}=20\) µC/cm² and energy \(-20.0\) J/cm³. The pure antipolar phase has \(Q=19.0\) µC/cm² and \(-16.2\) J/cm³.

First let \(g=2.5\times10^{-4}\), half of \(b_1\). Then \(D=(25-6.25)\times10^{-8}=1.875\times10^{-7}\), and (4) gives

\[
P^2=\frac{(1.00-0.45)\times10^{-4}}{1.875\times10^{-7}},\qquad
Q^2=\frac{(0.90-0.50)\times10^{-4}}{1.875\times10^{-7}},
\]

so \(P=17.1\) and \(Q=14.6\) µC/cm². From (5), \(a=0.11\) and \(b=3.75\times10^{-4}\), so this phase lies \(0.11^2/(4\times3.75\times10^{-4})=8.07\) J/cm³ below the antipolar one. It is also 4.27 J/cm³ below the polar one. In the sublattice picture \(\gamma/\beta=5/3\), and the sublattices carry 31.7 and 2.5 µC/cm²: one is nearly unpolarized.

Now keep everything else fixed and set \(g=1.5\times10^{-3}=3b_1\). Then \(D=-2\times10^{-6}\), and (4) still has a solution, \(P=9.2\) and \(Q=10.2\) µC/cm². Its principal curvatures are \(-0.19\) and \(+0.38\) MV/cm per µC/cm², so it is a saddle. It lies 7.2 J/cm³ above the antipolar phase and 11.0 J/cm³ above the polar one.

**Q:** A capacitor is operated with a field. Does the criterion survive?

**A:** Not in this form. Adding \(-EP\) to \(F\) changes the first bracket in the stationarity condition to \(E/P\), so \(F_{PP}=2b_1P^2+E/P\) and

\[
F_{PP}F_{QQ}-F_{PQ}^2=4P^2Q^2D+2b_2Q^2E/P .
\]

A field along \(P\) can make this positive even when \(D<0\). In the strong-coupling example at 0.6 MV/cm, numerical minimization finds a minimum at \(P=1.8\), \(Q=18.7\) µC/cm²: the antipolar phase, slightly polarized by the field.

Such a state has a limit. With \(Q\) relaxed, (5) gives \(E=-aP+bP^3\), which has its extremum at \(P^2=a/(3b)\), with magnitude

\[
E_{\rm s}=\tfrac23|a|\sqrt{\frac{|a|}{3|b|}} .
\]

For strong coupling, \(a=-0.34\) and \(b=-4\times10^{-3}\) give 1.21 MV/cm, where the antipolar-like state disappears. For weak coupling the mixed phase loses stability against a reversed field at 0.73 MV/cm, or 0.73 V across 10 nm.

**Q:** How close is this to a real film?

**A:** Roughly, such films show polarizations of 10 to 25 µC/cm², coercive fields near 1 MV/cm, relative permittivities near 30 and breakdown near 4 MV/cm. The two model fields are below that breakdown field by factors of about 5.5 and 3.3. The slope \(dE/dP=2a\) at the weak-coupling minimum gives a relative permittivity of 52, which is high; the pure polar phase gives 29. Real electrodes also break the assumption of perfect screening. Let a shorted film of thickness \(t=10\) nm have an interface layer of thickness \(d=0.5\) nm and permittivity \(\varepsilon_i=20\), both assumed. Zero total voltage and continuous displacement give the film field \(-P\,d/[\varepsilon_0(\varepsilon_it+d)]\), which lowers \(\alpha_1\) by 0.028 to 0.172. \(D\) is untouched. The weak-coupling phase stays mixed, with \(P=14.8\) and \(Q=15.8\) µC/cm². For strong coupling the polar energy rises to \(-14.8\) J/cm³, above the antipolar \(-16.2\), so this thin layer reverses the ground state if no charge crosses it. That condition is doubtful in a real device: the layer itself would carry 8 MV/cm in the weak-coupling mixed phase and 10 MV/cm in the strong-coupling polar phase, well above the film's breakdown field. Leaked or trapped charge would screen part of the polarization and reduce these shifts.

**Q:** Does temperature wash out the barrier?

**A:** The coefficients are meant as free-energy coefficients at the temperature of use. The barrier of 7.2 J/cm³ is 5.9 meV for a cell of 0.13 nm³, below \(k_BT=25.9\) meV at 300 K, so within this model a mean-field picture of a single cell is not reliable. The coefficients were chosen to match film-level polarizations and fields, and the whole polar well is only 16 meV per cell, so these per-cell values should not be read as lattice energies of hafnia. For a grain of 1000 nm³ it is 45 eV, which makes thermally activated uniform change of the whole grain negligible at zero field. Neither number is a nucleation barrier. A field along \(P\) lowers the uniform barrier, which vanishes at the 1.21 MV/cm limit found above, so close to that limit thermal activation does matter: for this grain the barrier is 16 eV at 0.6 MV/cm, 3 eV at 1.0 MV/cm, and falls to about 1 eV, or \(40\,k_BT\), only near 1.1 MV/cm.

**Q:** What about terms beyond fourth order?

**A:** Add \(c(P^6+Q^6)/6=c(x^3+y^3)/6\). Its second derivative in \(x\) is \(cx\), while the quartic term contributes \(b_1/2\). The local test is therefore the old one with \(b_1\to b_1+2cP^2\) and \(b_2\to b_2+2cQ^2\), taken at the shifted stationary point. I choose \(c=1.25\times10^{-7}\), so that \(cP^2\) is a tenth of \(b_1\) at 20 µC/cm². Solving numerically for the new points, the ratio of the product of self-terms to \(g^2\) moves from 4.0 to 5.0 for weak coupling and from 0.111 to 0.122 for strong. For this form of the term neither verdict changes. Symmetry also allows \(P^4Q^2\) and \(P^2Q^4\), and these can matter more. An on-site sublattice term \(c(P_a^6+P_b^6)/12\) has the same \(P^6\) and \(Q^6\) coefficients but adds \(\tfrac52c(P^4Q^2+P^2Q^4)\). With the same \(c\) it shifts the weak-coupling mixed phase to \(P=18.0\), \(Q=6.1\) µC/cm², only 0.04 J/cm³ below the polar state, and at twice this \(c\) the mixed phase no longer exists. The strong-coupling point remains a saddle at the same \(c\).

**Q:** In the ferroelectric phase of hafnia, polar and antipolar displacements do occur together. May I conclude that \(b_1b_2>g^2\) there?

**A:** No. That inference needs \(F\) to be even in \(P\) and \(Q\) separately. In hafnia a third distortion, of tetragonal type, can couple to the product of the two orders. Once it is frozen in, it leaves a term \(-\lambda PQ\). At a pure polar state \(\partial_QF=-\lambda P\neq0\), so that state is no longer stationary, and some \(Q\) appears at any coupling \(g\). To first order in \(\lambda\),

\[
Q\simeq\frac{\lambda P}{gP^2-\alpha_2}=\frac{0.02\times20}{0.60-0.18}=0.95\ \text{µC/cm}^2
\]

for strong coupling and \(\lambda=0.02\) MV/cm per µC/cm². Numerical minimization gives the same value, and 4.9 µC/cm² for \(\lambda=0.10\). I chose these values of \(\lambda\) to show the size of the effect; they are not hafnia data. Coexistence reveals the sign of \(b_1b_2-g^2\) only where both orders share the same uniform region rather than separate grains or domains, symmetry forbids such a term, the field is zero, and the quartic energy suffices.

Numerical values quoted here were computed with a short program.
